**Two-level hole freeze-out in boron-doped 4H-SiC**

The program solves charge neutrality for the hole density p with shallow boron (density Ns, level Es), D centres (Nd, Ed) and ionised donors (ND). At low temperature the activation energy is Es when Ns > ND, Ed when Ns < ND < Ns + Nd, and their mean when Ns = ND. The program asserts these three values by numerical differentiation at 150 K, also with a changed hole mass and shallow degeneracy. It compares the neutrality root at 600 K with a full enumeration of hole distributions in a finite crystal, which uses neither a Fermi level nor a mass-action law, and requires agreement within 1 %. It also asserts, for the sampled compositions at 300, 500 and 700 K, that added D centres raise p and that converting shallow boron into D centres lowers it. For 1e17 cm^-3 boron and 1e16 cm^-3 donors at 300 K, the output shows p falling from 4.9e14 cm^-3 with no D centres to 9.4e9 cm^-3 with 95 % of the boron in D centres. The last part of the output sizes uncertain inputs and neglected effects, including an 18 ms hole emission time of the D centre at 300 K for an assumed capture cross-section of 1e-14 cm^2.

## Verification by program

```python
"""Hole freeze-out in boron-doped 4H-SiC with two acceptor levels.

Result under test: with shallow boron (density Ns, level Es), D centres
(density Nd, level Ed > Es) and ionised donors (density ND), the hole density p
solves  p + ND = Ns*Ks/(Ks+p) + Nd*Kd/(Kd+p),  K = (Nv/g)*exp(-E/kT).
Its low-temperature activation energy is Es for Ns > ND, Ed for Ns < ND and
(Es+Ed)/2 for Ns = ND.  Added D centres raise p; shallow boron converted to
D centres lowers p.
Units: densities cm^-3, energies eV above the valence edge, temperatures K.
Nv: effective density of valence states; g: degeneracy of a neutral acceptor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e            # eV/K
BORON = 1e17                      # total boron
DONORS = 1e16                     # compensating donors
E_SHALLOW, E_DEEP = 0.30, 0.60
G_ACC = 4.0
MASS = 1.0                        # hole density-of-states mass / m0
GAP, DONOR_DEPTH, EPS_R = 3.2, 0.1, 10.0
SIGMA = 1e-14                     # hole capture cross-section, cm^2


def band_density(T, mass=MASS):
    m = mass * const.m_e
    return 2 * (m * const.k * T / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def mass_action(T, energy, g=G_ACC, mass=MASS):
    return band_density(T, mass) / g * np.exp(-energy / (KB * T))


def holes(T, Ns, Nd, ND=DONORS, Es=E_SHALLOW, Ed=E_DEEP, gs=G_ACC, mass=MASS):
    """Root of the neutrality condition, arranged to avoid cancellation."""
    Ks = mass_action(T, Es, gs, mass)
    Kd = mass_action(T, Ed, G_ACC, mass)

    def charge(log_p):
        p = np.exp(log_p)
        return p + (ND - Ns) + Ns * p / (Ks + p) - Nd * Kd / (Kd + p)

    return np.exp(brentq(charge, np.log(1e-30), np.log(1e21), xtol=1e-13))


def split_holes(T, Nd, **changes):
    """Hole density at fixed total boron with Nd of it in D centres."""
    return holes(T, BORON - Nd, Nd, **changes)


def activation(T, Nd, **changes):
    """-d ln(p/T^1.5) / d(1/kT) by central difference, in eV."""
    t1, t2 = T * 0.999, T * 1.001
    y1 = np.log(split_holes(t1, Nd, **changes) / t1**1.5)
    y2 = np.log(split_holes(t2, Nd, **changes) / t2**1.5)
    return -(y2 - y1) / (1 / (KB * t2) - 1 / (KB * t1))


def one_level(T, Ns, ND=DONORS):
    K = mass_action(T, E_SHALLOW)
    return (-(ND + K) + np.sqrt((ND + K)**2 + 4 * K * (Ns - ND))) / 2


def canonical(T, Nd, sites):
    """Enumerate all hole distributions in a finite crystal with `sites` borons.

    Returns mean band-hole density and <p * ionised D> / <neutral D>.
    """
    volume = sites / BORON
    nd = round(Nd * volume)
    ns = sites - nd
    total = sites - round(DONORS * volume)
    hs = np.arange(ns + 1)[:, None]
    hd = np.arange(nd + 1)[None, :]
    band = total - hs - hd

    def log_sites(n, h, energy):
        ways = gammaln(n + 1) - gammaln(h + 1) - gammaln(n - h + 1)
        return ways + h * (np.log(G_ACC) + energy / (KB * T))

    safe = np.maximum(band, 0)
    logw = (log_sites(ns, hs, E_SHALLOW) + log_sites(nd, hd, E_DEEP)
            + safe * np.log(band_density(T) * volume) - gammaln(safe + 1))
    logw = np.where(band >= 0, logw, -np.inf)
    w = np.exp(logw - logw.max())
    mean_p = (w * safe).sum() / w.sum() / volume
    balance = (w * safe * (nd - hd)).sum() / (w * hd).sum() / volume
    return mean_p, balance


# Effective density of states and mean thermal speed against quadrature
m_hole = MASS * const.m_e
kT_J = const.k * 300
dos_factor = (2 * m_hole / const.hbar**2)**1.5 / (2 * np.pi**2)
integral = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, 60)[0]
assert abs(dos_factor * kT_J**1.5 * integral * 1e-6 / band_density(300) - 1) < 1e-6
speed = np.sqrt(8 * kT_J / (np.pi * m_hole)) * 100
top = quad(lambda u: u**3 * np.exp(-u * u), 0, 12)[0]
bottom = quad(lambda u: u**2 * np.exp(-u * u), 0, 12)[0]
assert abs(np.sqrt(2 * kT_J / m_hole) * 100 * top / bottom / speed - 1) < 1e-7

# Neutrality root and detailed balance against exact enumeration;
# the 1 % tolerance covers the finite number of holes in the small crystal
enumerated = {}
for Nd in (5e16, 9.5e16):
    mean_p, balance = canonical(600, Nd, 4000)
    enumerated[Nd] = mean_p
    assert abs(mean_p / split_holes(600, Nd) - 1) < 0.01
    assert abs(balance / mass_action(600, E_DEEP) - 1) < 1e-6

# Activation energy switches where shallow boron equals donors,
# whatever the mass and the shallow degeneracy
for changes in ({}, {"gs": 2.0}, {"mass": 2.0}):
    for Nd, expected in ((5e16, E_SHALLOW), (8.8e16, E_SHALLOW),
                         (9e16, (E_SHALLOW + E_DEEP) / 2),
                         (9.2e16, E_DEEP), (9.5e16, E_DEEP)):
        assert abs(activation(150, Nd, **changes) - expected) < 1e-3


def limit(T, Nd):
    """Low-temperature limit of the hole density."""
    Ns = BORON - Nd
    Ks, Kd = mass_action(T, E_SHALLOW), mass_action(T, E_DEEP)
    if Ns > DONORS:
        return Ks * (Ns - DONORS) / DONORS
    if Ns < DONORS:
        return Kd * (BORON - DONORS) / (DONORS - Ns)
    return np.sqrt(Ks * Kd * Nd / Ns)


for Nd in (5e16, 9e16, 9.5e16):
    assert abs(limit(150, Nd) / split_holes(150, Nd) - 1) < 1e-3

# Crossover formula near the threshold; neglected terms are of order p/Ks, Ks/Ns
Ks300, Kd300 = mass_action(300, E_SHALLOW), mass_action(300, E_DEEP)
for delta in (-2e14, -5e13, 0.0, 5e13, 2e14):
    Ns = DONORS + delta
    Nd = BORON - Ns
    root = np.sqrt(delta**2 + 4 * Ns * Nd * Kd300 / Ks300)
    approx = Ks300 / (2 * Ns) * (delta + root)
    assert abs(approx / split_holes(300, Nd) - 1) < 0.05
width = 2 * np.sqrt(DONORS * (BORON - DONORS) * Kd300 / Ks300)

# Adding D centres raises p; converting shallow boron lowers p
for T in (300, 500, 700):
    added = [holes(T, 5e16, Nd) for Nd in np.linspace(0, 1e17, 11)]
    converted = [split_holes(T, Nd) for Nd in np.linspace(0, 9.8e16, 15)]
    assert np.all(np.diff(added) > 0)
    assert np.all(np.diff(converted) < 0)
p7 = holes(700, 5e16, 5e16)
Ks7, Kd7 = mass_action(700, E_SHALLOW), mass_action(700, E_DEEP)
response = Kd7 / (Kd7 + p7) / (1 + 5e16 * Ks7 / (Ks7 + p7)**2
                               + 5e16 * Kd7 / (Kd7 + p7)**2)
step = 5e13
numeric = (holes(700, 5e16, 5e16 + step) - holes(700, 5e16, 5e16 - step)) / (2 * step)
assert abs(numeric / response - 1) < 1e-4

# Closed one-level formula against the root without D centres
for T in (300, 500, 700):
    assert abs(one_level(T, 5e16) / holes(T, 5e16, 0.0) - 1) < 1e-8

# Worked example
print(f"total boron {BORON:.1e}, donors {DONORS:.1e} cm^-3")
print(f"levels: shallow {E_SHALLOW:.2f}, D {E_DEEP:.2f} eV; g {G_ACC:.0f}; mass {MASS:.1f} m0")
for T in (300, 500, 700):
    print(f"{T} K: kT {KB*T:.5f} eV, Nv {band_density(T):.3e} cm^-3")
    print(f"{T} K: Ks {mass_action(T, E_SHALLOW):.3e}, Kd {mass_action(T, E_DEEP):.3e} cm^-3")
cases = (0.0, 5e16, 9e16, 9.5e16)
for Nd in cases:
    values = ", ".join(f"{split_holes(T, Nd):.3e}" for T in (300, 500, 700))
    print(f"Nd {Nd:.1e}: p at 300, 500, 700 K = {values} cm^-3")
for Nd in cases[1:]:
    ratios = ", ".join(f"{one_level(T, BORON)/split_holes(T, Nd):.4g}" for T in (300, 500, 700))
    print(f"Nd {Nd:.1e}: all-shallow p / true p at 300, 500, 700 K = {ratios}")
for Nd in cases:
    print(f"Nd {Nd:.1e}: activation energy at 150 K {activation(150, Nd):.4f}, "
          f"300 K {activation(300, Nd):.4f} eV")
for Nd in cases[1:]:
    fractions = ", ".join(f"{mass_action(T, E_DEEP)/(mass_action(T, E_DEEP)+split_holes(T, Nd)):.3e}"
                          for T in (300, 700))
    print(f"Nd {Nd:.1e}: ionised D fraction at 300, 700 K = {fractions}")
    print(f"Nd {Nd:.1e}: low-T limit formula at 300 K = {limit(300, Nd):.3e} cm^-3")
for T in (300, 500, 700):
    gain = holes(T, 5e16, 5e16) / one_level(T, 5e16) - 1
    print(f"{T} K: relative gain in p from adding 5e16 D to 5e16 shallow = {gain:.3e}")
print(f"crossover width in Ns-ND at 300 K = {width:.3e} cm^-3")
for Nd, value in enumerated.items():
    print(f"Nd {Nd:.1e}, 600 K: enumerated p {value:.4e}, root {split_holes(600, Nd):.4e} cm^-3")

# Size of neglected or uncertain effects
base, deep = split_holes(300, 5e16), split_holes(300, 9.5e16)
shift = const.e / (4 * np.pi * const.epsilon_0 * EPS_R) * (BORON * 1e6)**(1 / 3)
low = split_holes(300, 5e16, Es=E_SHALLOW - shift) / base
print(f"Coulomb energy at mean boron spacing (eps_r {EPS_R:.0f}) = {shift*1000:.2f} meV")
print(f"p factor at 300 K, Nd 5e16, shallow level lowered by it = {low:.3f}")
print(f"p factor, shallow g = 2: {split_holes(300, 5e16, gs=2.0)/base:.3f}")
print(f"p factor, mass 2 m0: {split_holes(300, 5e16, mass=2.0)/base:.3f}")
print(f"p factor, shallow level +0.03 eV: {split_holes(300, 5e16, Es=0.33)/base:.3f}")
print(f"p factor, Nd 9.5e16, D level +0.03 eV: {split_holes(300, 9.5e16, Ed=0.63)/deep:.3f}")
p_max = split_holes(700, 0.0)
eta = np.log(p_max / band_density(700))
fermi = quad(lambda x: np.sqrt(x) / (np.exp(x - eta) + 1), 0, 60)[0] * 2 / np.sqrt(np.pi)
print(f"Fermi-Dirac / Boltzmann - 1 at 700 K, Nd 0 = {fermi/np.exp(eta)-1:.2e}")
p_hot = split_holes(700, 9.5e16)
electrons = band_density(700)**2 * np.exp(-GAP / (KB * 700)) / p_hot
print(f"thermal electrons at 700 K, Nd 9.5e16 (gap {GAP} eV, mass 1 m0) = {electrons:.2e} cm^-3")
fermi_level = KB * 700 * np.log(band_density(700) / p_hot)
neutral = 2 * np.exp((fermi_level - GAP + DONOR_DEPTH) / (KB * 700))
print(f"neutral donor fraction there (depth {DONOR_DEPTH} eV) = {neutral:.2e}")
radius = const.hbar / np.sqrt(2 * m_hole * E_SHALLOW * const.e) * 1e9
spacing = (3 / (4 * np.pi * BORON))**(1 / 3) * 1e7
print(f"shallow decay length {radius:.3f} nm, mean boron separation radius {spacing:.2f} nm")
print(f"cross-section {SIGMA:.0e} cm^2, mean hole speed at 300 K {speed:.3e} cm/s")
print(f"emission time at 300 K: shallow {1e9/(SIGMA*speed*Ks300):.1f} ns, "
      f"D {1e3/(SIGMA*speed*Kd300):.2f} ms")
print("no test failed")
```

Running it gives:

```
total boron 1.0e+17, donors 1.0e+16 cm^-3
levels: shallow 0.30, D 0.60 eV; g 4; mass 1.0 m0
300 K: kT 0.02585 eV, Nv 2.509e+19 cm^-3
300 K: Ks 5.724e+13, Kd 5.223e+08 cm^-3
500 K: kT 0.04309 eV, Nv 5.399e+19 cm^-3
500 K: Ks 1.278e+16, Kd 1.209e+13 cm^-3
700 K: kT 0.06032 eV, Nv 8.944e+19 cm^-3
700 K: Ks 1.547e+17, Kd 1.071e+15 cm^-3
Nd 0.0e+00: p at 300, 500, 700 K = 4.885e+14, 2.438e+16, 6.154e+16 cm^-3
Nd 5.0e+16: p at 300, 500, 700 K = 2.227e+14, 1.395e+16, 3.283e+16 cm^-3
Nd 9.0e+16: p at 300, 500, 700 K = 5.193e+11, 7.855e+14, 9.009e+15 cm^-3
Nd 9.5e+16: p at 300, 500, 700 K = 9.401e+09, 2.053e+14, 7.151e+15 cm^-3
Nd 5.0e+16: all-shallow p / true p at 300, 500, 700 K = 2.193, 1.748, 1.875
Nd 9.0e+16: all-shallow p / true p at 300, 500, 700 K = 940.7, 31.04, 6.831
Nd 9.5e+16: all-shallow p / true p at 300, 500, 700 K = 5.197e+04, 118.8, 8.606
Nd 0.0e+00: activation energy at 150 K 0.3000, 300 K 0.2832 eV
Nd 5.0e+16: activation energy at 150 K 0.3000, 300 K 0.2910 eV
Nd 9.0e+16: activation energy at 150 K 0.4500, 300 K 0.4496 eV
Nd 9.5e+16: activation energy at 150 K 0.6000, 300 K 0.5999 eV
Nd 5.0e+16: ionised D fraction at 300, 700 K = 2.345e-06, 3.159e-02
Nd 5.0e+16: low-T limit formula at 300 K = 2.290e+14 cm^-3
Nd 9.0e+16: ionised D fraction at 300, 700 K = 1.005e-03, 1.062e-01
Nd 9.0e+16: low-T limit formula at 300 K = 5.188e+11 cm^-3
Nd 9.5e+16: ionised D fraction at 300, 700 K = 5.264e-02, 1.302e-01
Nd 9.5e+16: low-T limit formula at 300 K = 9.402e+09 cm^-3
300 K: relative gain in p from adding 5e16 D to 5e16 shallow = 1.403e-05
500 K: relative gain in p from adding 5e16 D to 5e16 shallow = 1.641e-03
700 K: relative gain in p from adding 5e16 D to 5e16 shallow = 4.100e-02
crossover width in Ns-ND at 300 K = 1.812e+14 cm^-3
Nd 5.0e+16, 600 K: enumerated p 2.4597e+16, root 2.4599e+16 cm^-3
Nd 9.5e+16, 600 K: enumerated p 1.9813e+15, root 1.9852e+15 cm^-3
Coulomb energy at mean boron spacing (eps_r 10) = 6.68 meV
p factor at 300 K, Nd 5e16, shallow level lowered by it = 1.285
p factor, shallow g = 2: 1.949
p factor, mass 2 m0: 2.701
p factor, shallow level +0.03 eV: 0.319
p factor, Nd 9.5e16, D level +0.03 eV: 0.313
Fermi-Dirac / Boltzmann - 1 at 700 K, Nd 0 = -2.43e-04
thermal electrons at 700 K, Nd 9.5e16 (gap 3.2 eV, mass 1 m0) = 1.02e+01 cm^-3
neutral donor fraction there (depth 0.1 eV) = 1.20e-18
shallow decay length 0.356 nm, mean boron separation radius 13.37 nm
cross-section 1e-14 cm^2, mean hole speed at 300 K 1.076e+07 cm/s
emission time at 300 K: shallow 162.3 ns, D 17.79 ms
no test failed
```
